# DEER on an equilateral triradical: do frequencies beyond the Pake edge mean a shorter distance?

I am analysing the noise-free DEER (double electron–electron resonance) form factor of a model triradical, with three nitroxide labels on arms at the 1, 3 and 5 positions of a benzene core. The labels should form an equilateral triangle with an assumed side $R$ = 3.0 nm. The pump pulse inverts a spin with an assumed probability $\lambda$ = 0.35, and there is no intermolecular background. The trace and its spectrum give:

- a modulation depth $\Delta$ = 0.5775;
- a Pake horn at 1.93 MHz, as expected for $R$;
- an outer edge at $\nu_{\max}$ = 5.01 MHz, although the Pake pattern for $R$ ends at 3.85 MHz;
- a root-mean-square frequency $\nu_{\rm rms}$ = 1.90 MHz, against 1.72 MHz for that Pake pattern.

The coupling goes as $r^{-3}$, so higher frequencies should mean closer spins. Is my triangle distorted, and how short is the short side?

---

## Answer

An equilateral triangle of side $R$ reproduces all four readings. The frequencies beyond the Pake edge are sums and differences of two couplings, each of which belongs to the distance $R$. Converting them into a distance produces a ghost.

### Model and conventions

Each label is a point dipole with spin 1/2 and $g=g_e$, without exchange coupling. The molecules are rigid and isotropically oriented. In a high field, with flip-flop terms dropped (weak coupling), an observer spin A couples to its partners $j$ through

$$\frac{H}{\hbar}=\sum_j\omega_jS_z^AS_z^j,\qquad \omega_j=2\pi\frac{D}{r_j^3}\,(1-3\cos^2\theta_j),\qquad D=\frac{\mu_0g_e^2\mu_B^2}{4\pi h}.$$

Here $\theta_j$ is the angle between the field and the vector from A to $j$, and $D$ = 52.0 MHz nm³. I write $\nu_d=D/R^3$ and $\omega_d=2\pi\nu_d$.

The pulses are instantaneous, and the observer pulses act on A alone. The pump leaves A untouched and inverts each partner independently with probability $\lambda$, whatever the orientation. Both states of a partner are equally populated. The time $t$ is the position of the pump pulse, counted from the position at which it leaves the echo unchanged.

The form factor has $F(0)=1$, the depth is $\Delta=1-F(\infty)$, and the normalised modulation is

$$V(t)=\frac{F(t)-(1-\Delta)}{\Delta}.$$

The spectrum is the distribution of frequencies $\nu\ge0$ whose cosine transform is $V$, so $\nu_{\rm rms}^2=-V''(0)/4\pi^2$. For an isolated pair, $V$ is the kernel

$$K(t;r)=\int_0^1\cos\!\left[2\pi\frac{D}{r^3}(1-3z^2)\,t\right]dz,\qquad z=\cos\theta. \tag{1}$$

Since $z$ is uniformly distributed, the spectral density diverges where the frequency is stationary in $z$. This gives the horn at $D/r^3$ ($z=0$). The pattern ends at $2D/r^3$ ($z=1$), and its mean-square frequency is $\tfrac45D^2/r^6$.

### The wrong attempt

**This derivation is wrong, and so is its conclusion.**

**W1.** Every frequency in the trace is the coupling of some pair, so the modulation is a mixture of pair kernels:

$$V(t)=\sum_kp_k\,K(t;r_k),\qquad\sum_kp_k=1.$$

**W2.** The horn at 1.93 MHz identifies one distance as $R$.

**W3.** That distance contributes nothing above $2\nu_d$. The outer edge must therefore belong to a shorter distance $r_s$, with $2D/r_s^3=\nu_{\max}$:

$$r_s=R\left(\frac{2\nu_d}{\nu_{\max}}\right)^{1/3}.$$

This gives $r_s$ = 2.75 nm.

**W4.** With these two distances, the fraction $p$ of short pairs follows from the second moment:

$$\nu_{\rm rms}^2=\tfrac45\nu_d^2\left[1-p+p\,(R/r_s)^6\right].$$

This gives $p$ = 0.309.

**Wrong conclusion.** Roughly one distance in three is short, so the molecule is an isosceles triangle with two sides of 3.0 nm, a base of 2.75 nm and an apex angle of 54.5°.

### The symptom

Change the pump probability and repeat W1–W4 on the same molecule. The horn and the edge stay where they are, so $r_s$ is unchanged, but its population moves. For your $\lambda$ and three other assumed values, the formulas derived below give:

| $\lambda$ | $\Delta$ | $\nu_{\rm rms}$ (MHz) | apparent fraction $p$ |
|---|---|---|---|
| 0.1 | 0.1900 | 1.77 | 0.0766 |
| 0.2 | 0.3600 | 1.82 | 0.162 |
| 0.35 | 0.5775 | 1.90 | 0.309 |
| 0.9 | 0.9900 | 2.32 | 1.19 |

**The fraction of short sides in a rigid molecule cannot depend on the pump pulse.** Here it vanishes as $\lambda\to0$, and in the last row it exceeds one.

A single trace also exposes the mistake. By Eq. (1), a real distance $r_s$ would bring its own horn at $\nu_{\max}/2$ = 2.50 MHz. The spectrum has no horn there, as shown below.

### The faulty line

The fault is **W1**. It accounts for events in which one partner is inverted, but an observer in a triradical has two partners, and the pump inverts both with probability $\lambda^2$. The echo phase then contains both couplings at once. W3 applies the pair limit $2D/r^3$ to such a combination frequency and turns it into a distance.

Your depth already shows these events. Adding two pair signals would give $\Delta=2\lambda$ = 0.7000, and the depth falls short of that by $\lambda^2$ = 0.1225.

### The mended derivation

**1. The partners multiply.** A partner with magnetic quantum number $m_j=\pm\tfrac12$ shifts the observer frequency by $m_j\omega_j$. The echo refocuses this shift if the partner is left alone. If it is inverted, a phase of magnitude $2|m_j|\omega_jt=\omega_jt$ remains, with either sign equally likely, and the average phase factor is $\cos\omega_jt$. One partner thus contributes $1-\lambda+\lambda\cos\omega_jt$.

Phases from different partners add, so their phase factors multiply. At a fixed orientation the partners are independent, and for a cluster of $N$ spins

$$F(t)=\left\langle\prod_{j=1}^{N-1}\bigl[1-\lambda(1-\cos\omega_jt)\bigr]\right\rangle. \tag{2}$$

The brackets average over orientations and over the choice of observer.

**2. The depth.** In the expansion of Eq. (2), a given set of $k$ inverted partners has weight $\lambda^k(1-\lambda)^{N-1-k}$. Its product of $k$ cosines is a sum of cosines of the combinations $\omega_1\pm\dots\pm\omega_k$.

Each combination is a traceless quadratic form in the field direction. Provided that none of these forms vanishes identically, each has a probability density, and its averaged cosine decays to zero by the Riemann–Lebesgue lemma. The term with $k=0$ remains, so

$$\boxed{\Delta=1-(1-\lambda)^{N-1}}. \tag{3}$$

**3. Three spins.** In the equilateral triangle all observers are equivalent, and both partners have the kernel $K=K(t;R)$. Equation (2) becomes

$$F=(1-\lambda)^2+2\lambda(1-\lambda)K+\lambda^2T, \tag{4}$$

$$T=\langle\cos\omega_1t\,\cos\omega_2t\rangle=\tfrac12\langle\cos(\omega_1+\omega_2)t\rangle+\tfrac12\langle\cos(\omega_1-\omega_2)t\rangle.$$

With $\Delta=\lambda(2-\lambda)$, the replacement for W1 is

$$V=(1-w)K+wT,\qquad w=\frac{\lambda}{2-\lambda}. \tag{5}$$

In your case the combination frequencies carry 21.2% of the spectrum.

**4. Where the combinations lie.** Let the field make an angle $\beta$ with the normal to the triangle. Measure its azimuth $\phi$ from the bisector of the angle at the observer, so that the partners lie at azimuths $\pm\pi/6$. With $s=\sin^2\beta$,

$$\omega_{1,2}=\omega_d\left[1-3s\cos^2(\phi\mp\pi/6)\right].$$

Adding and subtracting gives

$$\omega_1+\omega_2=\omega_d\left(2-3s-\tfrac32s\cos2\phi\right),\qquad\omega_1-\omega_2=-\tfrac{3\sqrt3}{2}\,\omega_d\,s\sin2\phi. \tag{6}$$

Neither vanishes identically, so Eq. (3) applies. The stationary values of a quadratic form on the unit sphere are its principal values, which here are:

| frequency | principal values in units of $\omega_d$ |
|---|---|
| $\omega_1$ or $\omega_2$ | $-2,\ 1,\ 1$ |
| $\omega_1+\omega_2$ | $-\tfrac52,\ \tfrac12,\ 2$ |
| $\omega_1-\omega_2$ | $-\tfrac{3\sqrt3}{2},\ 0,\ \tfrac{3\sqrt3}{2}$ |

Both combinations reach beyond the Pake edge, and the difference reaches farther:

$$\nu_{\max}=\tfrac{3\sqrt3}{2}\,\nu_d. \tag{7}$$

At this edge the field lies in the molecular plane, for instance at $\phi=\pi/4$. The two couplings are then −3.47 MHz and 1.54 MHz. Each lies within the pair range for $R$, but their signs are opposite, so the difference has magnitude 5.01 MHz.

The spectral density is finite away from the magnitudes of the stationary values. None of these lies strictly between $\nu_d$ and $2\nu_d$, so the horn that W3 requires at $\tfrac{3\sqrt3}{4}\nu_d$ is absent.

**5. The second moment.** The cross terms of the sum and the difference cancel:

$$\tfrac12\left\langle(\omega_1+\omega_2)^2+(\omega_1-\omega_2)^2\right\rangle=\langle\omega_1^2\rangle+\langle\omega_2^2\rangle=\tfrac85\omega_d^2.$$

Thus $T$ has twice the second moment of $K$, and Eq. (5) gives

$$\nu_{\rm rms}^2=\tfrac45\nu_d^2\,(1+w). \tag{8}$$

**6. Your readings.** Equation (3) gives $\lambda=1-\sqrt{1-\Delta}$ = 0.35. The edge, read with Eq. (7), gives a side of 3 nm. The second moment, read with Eq. (8), gives 3 nm. Both agree with the horn, and no second distance is needed.

### Suppressing the ghosts

Put $n=N-1$ and $x_j=1-\cos\omega_jt$. Let $a$ be the mean of $\langle x_j\rangle$ over partners, and $b$ the mean of $\langle x_jx_k\rangle$ over pairs of distinct partners. Equation (2) reads

$$F=1-n\lambda a+\tfrac12n(n-1)\lambda^2b+O(\lambda^3),$$

and the binomial series gives

$$F^{1/n}=1-\lambda a+\tfrac12(n-1)\lambda^2\,(b-a^2)+O(\lambda^3). \tag{9}$$

The first two terms are the pair form factor. Raising $F$ to the power $1/(N-1)$ replaces the combination term $b$ by the covariance $b-a^2$. This would vanish for independent, identically distributed couplings, but in a rigid triangle both couplings are set by the same field direction.

For the triangle, take $\lambda<\tfrac12$, so that every factor in Eq. (2) is positive. With $F_p=1-\lambda+\lambda K$, Eq. (4) is $F=F_p^2+\lambda^2(T-K^2)$. The root $\sqrt F$ has depth $\lambda$ and normalised modulation $U=(\sqrt F-1+\lambda)/\lambda$. The deviations from the pair kernel before and after taking the root are

$$V-K=w\,(T-K),\qquad U-K=\frac{\lambda\,(T-K^2)}{\sqrt F+F_p}. \tag{10}$$

Each $x_j$ starts at order $t^2$, so $T-K^2=b-a^2$ has no term below $t^4$. Hence $U$ has the second moment of a pair, and W4 applied to it returns $p=0$.

At finite times, averaging over $\phi$ with Eq. (6) gives

$$T=\frac12\int_0^1\left[\cos\bigl((2-3s)\tau\bigr)\,J_0\!\left(\tfrac32s\tau\right)+J_0\!\left(\tfrac{3\sqrt3}{2}s\tau\right)\right]dz,$$

where $\tau=\omega_dt$, $s=1-z^2$ and $J_0$ is the Bessel function of order zero. For your $\lambda$:

| $\tau$ | $t$ (ns) | $K$ | $V-K$ | $U-K$ |
|---|---|---|---|---|
| 1 | 82.6 | 0.653 | -0.0534 | -0.0050 |
| 2 | 165 | 0.068 | -0.0250 | -0.0142 |
| 3 | 248 | -0.196 | 0.0602 | 0.0150 |
| 4 | 330 | -0.214 | 0.0452 | -0.0143 |

At each of these times the root reduces the deviation without cancelling it. By Eq. (10), $T$ is still present in $U$: the root replaces $T-K$ by $T-K^2$, which is smaller in magnitude at these four times.

For three spins, two traces allow $T$ to be eliminated. The quantity $y(\lambda)=(1-F)/\lambda=2a-\lambda b$ is linear in $\lambda$, and $a=1-K$, so

$$K=1-\frac{\lambda_2\,y(\lambda_1)-\lambda_1\,y(\lambda_2)}{2(\lambda_2-\lambda_1)}.$$

### The size of the error

Inserting Eqs. (7) and (8) into W3 and W4 gives the ghost in closed form:

$$r_s=\left(\frac{16}{27}\right)^{1/6}R,\qquad p=\frac{16}{11}\,\frac{\lambda}{2-\lambda}.$$

The position of the ghost is fixed by the geometry, while its population is fixed by the pump and passes one at $\lambda=22/27$. The effective distance $\bar r=(\sum_kp_kr_k^{-6})^{-1/6}$ of the wrong distribution is $R(1+w)^{-1/6}=R(1-\lambda/2)^{1/6}$.

For this model at $\lambda$ = 0.35:

| quantity | wrong attempt | mended result |
|---|---|---|
| shortest distance | 2.75 nm | 3 nm |
| fraction of short pairs | 30.9% | 0 |
| apex angle | 54.5° | 60° |
| effective distance $\bar r$ | 2.91 nm | 3 nm |

The slip makes the effective distance 3.2% too short. It assigns 30.9% of the pairs to a side that the molecule does not have, 0.25 nm or 8.4% shorter than the true one.